# Subband lowering by a finite oxide barrier in a triangular well

## A hard wall that is moved

Let an electron of mass $m_s$ move along $z$ in the potential $V=Fz$, with an impenetrable wall at $z=0$ and the channel at $z>0$. The number $F>0$ is the force that presses the electron against the wall. Hartree atomic units are used, so $\hbar=1$ and the free electron's mass and charge have unit size; $m_s$ is an effective mass in that unit. Call the levels $E_n^0$, with $n=1,2,\dots$

Now move the wall to $z=-d$ and continue the same linear potential up to it. With $z'=z+d$ the wall is at $z'=0$ and

$$V=Fz=Fz'-Fd .$$

This is the old problem with a constant subtracted. Every level falls by $Fd$, whatever its index.

An oxide of finite height does not move the wall, but it lets the wave reach the interface with a nonzero value. The theorem below says that a high oxide acts on the levels as a moved hard wall, and that the displacement is the penetration depth multiplied by a mass ratio.

## Assumptions and result

For $z<0$ there is an oxide of constant potential $U$, measured from the channel band edge at the interface, with mass $m_b$. It is thick enough to be treated as infinite. In-plane motion is left out at first. The envelope function $\psi$ obeys

$$-\frac12\frac{d}{dz}\left(\frac1m\frac{d\psi}{dz}\right)+V\psi=E\psi ,$$

where $m=m_s$ in the channel and $m=m_b$ in the oxide. We take $\psi$ continuous. Integrating the equation over a vanishing interval around $z=0$ removes the terms $V\psi$ and $E\psi$, which are finite, and leaves the jump of $\psi'/m$ equal to zero. Hence $\psi'/m$ is continuous and $\psi'$ itself is not, unless the masses agree. This matching rule follows from the ordering of $1/m$ and the derivatives chosen above, and for a semiconductor–oxide interface it is an assumption. The orderings $m^\alpha\,\partial\,m^\beta\,\partial\,m^\alpha$ with $2\alpha+\beta=-1$ replace the mass ratio in what follows by $(m_b/m_s)^{-\beta}$; the present choice is $\beta=-1$, and $\beta=0$ removes the ratio.

Define

$$L=(2m_sF)^{-1/3},\qquad \kappa_0=\sqrt{2m_bU},\qquad \delta_0=\frac{m_b}{m_s}\frac1{\kappa_0}=\frac1{m_s}\sqrt{\frac{m_b}{2U}} .$$

Let $-a_n$ be the zeros of the Airy function $\mathrm{Ai}$ and $-a_n'$ those of its derivative, ordered so that $a_1'<a_1<a_2'<a_2<\dots$

**Theorem.** Fix $F$, $m_s$, $m_b$ and $n$. As $U\to\infty$,

$$E_n=E_n^0-F\delta_0\left[1+\frac{E_n^0}{U}\left(\frac12-\frac{m_b}{3m_s}\right)+O(U^{-3/2})\right],\qquad E_n^0=a_nFL .$$

The leading lowering $F\delta_0$ is the same for all subbands.

## Lemma 1: the oxide as a boundary condition

**Lemma 1.** For $E<U$ the oxide imposes on the channel wave

$$\frac{\psi(0)}{\psi'(0^+)}=\delta(E),\qquad \delta(E)=\frac{m_b}{m_s\kappa},\qquad \kappa=\sqrt{2m_b(U-E)} .$$

*Proof.* In the oxide the wave equation reads $\psi''=2m_b(U-E)\psi=\kappa^2\psi$. The solution that vanishes as $z\to-\infty$ is proportional to $e^{\kappa z}$, so $\psi'(0^-)=\kappa\psi(0)$. Continuity of $\psi'/m$ gives

$$\frac{\psi'(0^+)}{m_s}=\frac{\psi'(0^-)}{m_b}=\frac{\kappa\,\psi(0)}{m_b},$$

and solving for $\psi(0)/\psi'(0^+)$ gives the claim. $\square$

The tangent to the channel wave at the interface is $\psi(0)+z\psi'(0^+)$, which vanishes at $z=-\delta$. This is where the mass ratio enters: the decay length in the oxide is $1/\kappa$, but the slope changes by the factor $m_s/m_b$ on crossing into the channel. A light channel has the smaller slope, and its tangent reaches zero farther away.

## Lemma 2: the level condition and the virtual wall

**Lemma 2.** Put $\varepsilon=E/(FL)$. The levels satisfy

$$\frac{\mathrm{Ai}(-\varepsilon)}{\mathrm{Ai}'(-\varepsilon)}=\frac{\delta(E)}{L}.$$

If $a_nFL<U$, there is one and only one level with $a_n'<\varepsilon<a_n$, and the levels below $a_nFL$ are the $n$ found in this way. The channel solution, continued along its own linear potential, has a zero at $z=-d_n$ with $E_n^0-E_n=Fd_n$.

*Proof.* In the channel $\psi''=2m_s(Fz-E)\psi$. Put $x=z/L-\varepsilon$, so that $Fz-E=FLx$. Since $d^2/dz^2=L^{-2}d^2/dx^2$,

$$\frac{d^2\psi}{dx^2}=2m_sFL^3\,x\psi=x\psi .$$

The solution that decays as $z\to\infty$ is $\mathrm{Ai}(x)$. At the interface $\psi(0)/\psi'(0^+)=L\,\mathrm{Ai}(-\varepsilon)/\mathrm{Ai}'(-\varepsilon)$, and Lemma 1 gives the condition. For a hard wall $\mathrm{Ai}(-\varepsilon)=0$, hence $E_n^0=a_nFL$.

Now write $\varepsilon=a_n-s$ and $f(s)=\mathrm{Ai}(s-a_n)/\mathrm{Ai}'(s-a_n)$. From $\mathrm{Ai}''(x)=x\,\mathrm{Ai}(x)$,

$$f'=1-\frac{\mathrm{Ai}\,\mathrm{Ai}''}{(\mathrm{Ai}')^2}=1-xf^2=1+(a_n-s)f^2 .$$

This is positive for $\varepsilon>0$. As $\varepsilon$ falls from $a_n$ to $a_n'$, $f$ therefore rises from $0$ to $+\infty$. Over the same range $E$ falls, so $\delta(E)/L$ decreases and stays positive and finite. The two curves cross once. Between $a_n'$ and the next lower zero $a_{n-1}$ the ratio is negative, and it is also negative for $\varepsilon<a_1'$, so no further levels occur there.

Finally, $\mathrm{Ai}(z/L-\varepsilon)$ has a zero where $z/L-\varepsilon=-a_n$, that is, at $z=-Ls$. With $d_n=Ls$ we have $E_n^0-E_n=FLs=Fd_n$. $\square$

The displaced wall is thus a zero of the continued channel solution. The true wave in the oxide is $e^{\kappa z}$ and has no zero there. Lemma 2 also bounds the effect:

$$0<E_n^0-E_n<(a_n-a_n')FL .$$

The upper end is approached when $\delta/L$ becomes large while $U$ stays above the level. The boundary condition then demands $\psi'(0^+)\to0$ in place of $\psi(0)=0$. In this opposite limit the lowering no longer grows in proportion to $\delta_0$.

## Proof of the theorem

First expand $f$ about $s=0$, where $f=0$ and $f'=1$. Insert $f=s+c_2s^2+c_3s^3+c_4s^4+\dots$ into $f'=1+(a_n-s)f^2$:

$$1+2c_2s+3c_3s^2+4c_4s^3+\dots=1+a_ns^2+(2a_nc_2-1)s^3+\dots$$

Equal powers give $c_2=0$, $c_3=a_n/3$ and $c_4=-1/4$. With $t=\delta(E)/L$ the level condition is

$$t=s+\frac{a_n}{3}s^3-\frac14s^4+O(s^5).$$

To invert, note that $s=t+O(t^3)$. Replacing $s^3$ by $t^3$ and $s^4$ by $t^4$ makes errors of order $t^5$ and higher, so

$$s=t-\frac{a_n}{3}t^3+\frac14t^4+O(t^5).$$

There is no term in $t^2$.

Next, $t$ itself depends on the level through

$$\delta(E)=\delta_0\left(1-\frac EU\right)^{-1/2}.$$

Let $\eta=U^{-1/2}$. Since $\delta_0$ is proportional to $\eta$, the condition $f(s)-\delta(E)/L=0$ is analytic in $s$ and $\eta$ near $(0,0)$, and its derivative with respect to $s$ there is $1$. The implicit function theorem gives a single solution $s(\eta)$, analytic in $\eta$, with $s(0)=0$. The expansions may therefore be combined. Since $E=E_n^0+O(\eta)$,

$$\delta(E)=\delta_0\left[1+\frac{E_n^0}{2U}+O(U^{-3/2})\right].$$

The lowering is

$$FLs=F\delta(E)\left[1-\frac{a_n\delta(E)^2}{3L^2}+O(U^{-3/2})\right].$$

In the bracket $\delta(E)$ may be replaced by $\delta_0$ at this order. From $L^{-3}=2m_sF$ follows $L^{-2}=2m_sFL$, so

$$\frac{a_n\delta_0^2}{L^2}=a_n\,\frac{m_b}{2Um_s^2}\,2m_sFL=\frac{m_b}{m_s}\frac{E_n^0}{U}.$$

Multiplying the two brackets gives the theorem. $\square$

**Remark on the two corrections.** The term $1/2$ comes from the barrier: at energy $E$ the electron sees the height $U-E$ and penetrates farther. The term $-m_b/(3m_s)$ comes from the channel. Its wave bends towards the axis on the way to the virtual wall, and so reaches zero before its tangent does. The two cancel at $m_b/m_s=3/2$. For a larger ratio the leading formula overestimates the lowering at high $U$; for a smaller one it underestimates it.

**Remark on the regime.** A high barrier, $E_n^0\ll U$, is not sufficient when the channel is light. The second condition is $m_bE_n^0/(m_sU)\ll1$, which is the same as $a_n\delta_0^2/L^2\ll1$. At fixed masses and barrier $E_n^0\propto F^{2/3}$, so both conditions improve in weak fields and worsen for higher subbands.

## Wells that are not triangular

**Lemma 3.** Let $V(z)$ be a smooth confining well and let $\phi$ be a normalized hard-wall state of energy $E^0$. For small $\delta$, taken as fixed, the condition $\psi(0)=\delta\psi'(0^+)$ lowers the level by $\delta\langle V'\rangle$ to first order, where the mean is taken in $\phi$.

*Proof.* From $\phi''=2m_s(V-E^0)\phi$ and $\psi''=2m_s(V-E)\psi$,

$$(\phi'\psi-\phi\psi')'=2m_s(E-E^0)\phi\psi .$$

Integrate from $0$ to $\infty$. At infinity both functions vanish, and $\phi(0)=0$, so

$$-\phi'(0)\psi(0)=2m_s(E-E^0)\int_0^\infty\phi\psi\,dz .$$

Insert $\psi(0)=\delta\psi'(0^+)$. To first order $\psi$ may then be replaced by $\phi$, which gives $E-E^0=-\delta\,\phi'(0)^2/(2m_s)$.

To evaluate the slope, multiply the equation for $\phi$ by $2\phi'$:

$$\left(\phi'^2\right)'=2m_s(V-E^0)\left(\phi^2\right)' .$$

Integrate and use parts on the right. The boundary terms vanish because $\phi$ does, and $-\phi'(0)^2=-2m_s\langle V'\rangle$. Thus $\phi'(0)^2/(2m_s)=\langle V'\rangle$. $\square$

For $V=Fz$ the mean force is $F$ in every state, which is why the leading lowering does not depend on $n$. In a curved well it generally differs between subbands. The potential is held fixed here; a shift of the charge that changes $V$ is a separate effect.

## Two gate stacks at the same mean field

In practical units $\hbar^2/(2m_e)=0.0381$ eV nm², and a field of 0.20 MV/cm gives $F=0.020$ eV/nm. The first parameter set is roughly that of an InGaAs channel under Al₂O₃: $m_s=0.043$, $m_b=0.25$ (in electron masses) and $U=2.2$ eV. Then

$$\frac1{\kappa_0}=\sqrt{\frac{0.0381}{0.25\times2.2}}\ \text{nm}=0.263\ \text{nm},\qquad \delta_0=5.814\times0.2632\ \text{nm}=1.53\ \text{nm},$$

$$F\delta_0=0.020\times1.530\ \text{eV}=30.6\ \text{meV}.$$

The Airy length is $L=[0.0381/(0.043\times0.020)]^{1/3}=3.54$ nm, and the hard-wall ground level is $E_1^0=165.5$ meV. The correction is

$$\frac{165.5}{2200}\left(\frac12-\frac{5.814}{3}\right)=0.0752\times(-1.438)=-0.108,$$

which reduces the lowering to 27.3 meV. Solving the level condition of Lemma 2 numerically gives 28.1 meV. Relative to this value, the leading formula is 9% too high and the corrected one 3% too low. Using $1/\kappa_0$ as the displacement would give 5.3 meV. For the second subband the numerical lowering is 26.6 meV, farther from the common leading value, as its higher energy leads one to expect.

The second set is roughly that of the heavy-mass valleys at a Si(100) surface under SiO₂: $m_s=0.92$, $m_b=0.50$ and $U=3.1$ eV, with the mean field held at 0.20 MV/cm. Here $1/\kappa_0=0.157$ nm, $\delta_0=0.085$ nm and $F\delta_0=1.70$ meV; the level condition gives 1.71 meV. The displacement is now shorter than the penetration depth, and omitting the mass ratio would give 3.14 meV, too much instead of too little. The leading lowerings of the two stacks differ by a factor of 18. The channel masses contribute $0.92/0.043=21.4$ and the oxides $\sqrt{(0.25/2.2)/(0.50/3.1)}=0.84$.

## What the InGaAs-like numbers leave out

Nonparabolicity of the channel reduces the lowering. In a two-band model with a gap of 0.74 eV, the channel mass becomes $m_s[1+(E-V)/0.74\ \text{eV}]$. Numerical integration of the wave equation gives a hard-wall level of 159.2 meV and a lowering of 23.9 meV, 15% below the parabolic 28.1 meV. The direction agrees with Lemma 1, since the mass at the interface is larger and $\delta$ is shorter.

The electrons also bend the well. Take a sheet density of $10^{12}$ cm⁻² and a channel permittivity of 13.9. If the field falls across the electron layer in proportion to the charge passed, the layer contributes on average half its full field. A mean field of 0.20 MV/cm then belongs to a surface field of 0.265 MV/cm. With the charge frozen in the hard-wall density of the triangular well, diagonalization on a grid gives a lowering of 29.2 meV. The level itself moves much more: the bending raises the hard-wall level from 165 to 183 meV. The force averaged over the frozen density is $F$ by construction, but Lemma 3 needs the average over the hard-wall state of the bent well. That average is slightly smaller, and the leading estimate becomes 30.3 meV instead of 30.6 meV. Freezing the charge hides a larger effect. If the charge follows the wave self-consistently (Hartree, at fixed sheet density and depletion field), it moves towards the oxide together with the virtual wall, and a force close to the surface field rather than the mean field acts over the displacement. The lowering, measured from the band edge at the interface, then grows to about 36.5 meV, 20% of a hard-wall level of 184 meV. This change is larger than that from nonparabolicity and has the opposite sign.

With an oxide permittivity of 9.0 and no interface charge, the oxide field is $0.265\times13.9/9.0=0.41$ MV/cm, well below a rough breakdown scale of several MV/cm. Tilting the barrier by this field moves the level by $-0.03$ meV. Across 4 nm of flat oxide the density factor $e^{-2\kappa t}$ is $1.7\times10^{-13}$, so treating the oxide as infinite is harmless for the level. The image energy from the permittivity step, averaged over the hard-wall state without a gate electrode, is $+1.3$ meV. It shifts the level itself; its effect on the lowering was not computed.

At 300 K, $kT=25.9$ meV. In the parabolic model of the unbent well the Fermi level lies 51 meV above the first subband, about $2kT$, so the gas is moderately degenerate, and 2.5% of the electrons are in the second subband. The frozen-charge bending brings the subbands closer together and raises this share to about 4%. In-plane motion of channel kinetic energy $K$ costs only $Km_s/m_b$ in the oxide, because the in-plane wavevector is conserved. The barrier for normal motion is therefore $U-K(1-m_s/m_b)$. For $K=51$ meV the lowering rises from 28.1 to 28.4 meV.

In a real stack the oxide mass and barrier height are known less well than the digits above suggest, and $\delta_0\propto\sqrt{m_b/U}$ carries that uncertainty over. The matching rule matters more: with $\beta=0$ the lowerings would be 5.4 meV for the InGaAs-like set and 3.1 meV for the Si-like set. The oxide mass is also taken as constant 2–3 eV below the oxide band edge. If $m_b$ is read as a band-edge mass, a two-band oxide reduces 28.1 meV to 24–25 meV (gap 6.5–8.8 eV) and 1.71 meV to 1.4 meV (gap 9 eV). The chosen field and density describe moderate inversion; stronger fields make the leading formula less accurate. A channel only a few nanometres thick breaks the triangular assumption altogether, because its back barrier also shapes the state. The percentages below hold the potential fixed and use the matching rule assumed at the start; interface dipoles, roughness and strain are not included. Nor are avalanche and interband tunnelling in the channel, although its field is comparable with the bulk breakdown field of InGaAs, roughly 0.2 MV/cm. Within these limits, and for the triangular well, the finite barrier lowers the ground level of the InGaAs-like channel by 17% of its hard-wall value in the parabolic model and by 15% in the two-band model, although $U$ is more than ten times that level.
